# The trap-energy window of the conductance method at 300 K: test program

```python
"""Energy window of the MOS conductance method.
Result under test: the surface Fermi depths x_F (below the conduction band)
for which the peak of G_p/omega lies between f1 and f2 span kT*ln(f2/f1),
if the capture cross section sigma does not depend on energy.
Symbols: tau = 1/(sigma*v*n) capture time, Omega = omega*tau,
nu0 = sigma*v*Nc capture prefactor, D = trap density per energy and area,
a = slope of ln(sigma) against depth/kT. Algebra in atomic units;
the example is an n-type Si/SiO2 capacitor with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
TIME_AU = const.physical_constants["atomic unit of time"][0]
Q = const.e
EPS0_CM = const.epsilon_0 / 100          # F/cm

# Inputs (rough typical values for silicon and its oxide)
T = 300.0
f_low, f_high = 1e3, 1e6
sigma_cm2 = 1e-16
mass = 1.08                              # density-of-states mass
hole_mass = 0.8
m_long, m_trans, valleys = 0.92, 0.19, 6
gap = 1.12                               # eV
donors = 1e17                            # cm^-3
D_it = 1e11                              # cm^-2 eV^-1
eps_si, eps_ox = 11.7, 3.9
oxide_nm, barrier, oxide_mass = 10.0, 3.1, 0.4
area_cm2, series_ohm = 1e-4, 5.0
kT = const.k * T / Q                     # eV


def prefactor(temp):
    """nu0 in 1/s from the closed form 2*sigma*m*(kT)^2/pi^2."""
    kt = const.k * temp / Q / HARTREE
    sig = sigma_cm2 / BOHR_CM**2
    return 2 * sig * mass * kt**2 / np.pi**2 / TIME_AU


# Capture prefactor: direct sum of speed over thermally weighted band states
kt_au = kT / HARTREE
k_scale = np.sqrt(mass * kt_au)
flux = quad(lambda s: s**3 * np.exp(-s * s / 2), 0, 15)[0]
flux *= k_scale**4 / mass / np.pi**2
nu0_direct = sigma_cm2 / BOHR_CM**2 * flux / TIME_AU
nu0 = prefactor(T)
assert abs(nu0_direct / nu0 - 1) < 1e-8
Nc = 2 * (mass * kt_au / (2 * np.pi))**1.5 / BOHR_CM**3
speed = np.sqrt(8 * kt_au / (np.pi * mass)) * BOHR_CM / TIME_AU
assert abs(sigma_cm2 * speed * Nc / nu0 - 1) < 1e-8


def continuum(Om):
    """(C_p - i G_p/omega)/D for a flat trap distribution."""
    return np.log(1 + 1j * Om) / (1j * Om)


def rate_equation(Om, u, steps=400):
    """Same quantity from the nonlinear rate equation in its periodic state.
    u = surface-potential amplitude/kT; y = (trap energy - E_F)/kT."""
    y = np.linspace(-20, 20, 321)
    dph = 2 * np.pi / steps
    mid = (np.arange(steps) + 0.5) * dph
    capture = (np.exp(u * np.sin(mid)) / Om)[:, None]
    total = capture + np.exp(y)[None, :] / Om
    decay, target = np.exp(-total * dph), capture / total
    f = np.zeros_like(y)
    for j in range(steps):
        f = target[j] + (f - target[j]) * decay[j]
    f = f / (1 - np.exp(-total.sum(axis=0) * dph))
    filled = np.empty(steps)
    for j in range(steps):
        f = target[j] + (f - target[j]) * decay[j]
        filled[j] = f.sum() * (y[1] - y[0])
    end = (np.arange(steps) + 1) * dph
    return 2 / u * np.mean(filled * (np.sin(end) + 1j * np.cos(end)))


def peak_of(loss, low=0.5, high=8.0):
    """Omega at which loss(Omega) is largest, required to be interior."""
    res = minimize_scalar(lambda z: -loss(np.exp(z)), method="bounded",
                          bounds=(np.log(low), np.log(high)),
                          options={"xatol": 1e-6})
    Om = np.exp(res.x)
    assert 1.02 * low < Om < 0.98 * high
    return Om


for Om in (0.3, 1.0, 2.0, 8.0):
    assert abs(rate_equation(Om, 0.01) - continuum(Om)) < 2e-3
Om_star = brentq(lambda s: 2*s*s/(1 + s*s) - np.log(1 + s*s), 1, 4)
Om_small = peak_of(lambda s: -rate_equation(s, 0.01).imag)
assert abs(Om_small / Om_star - 1) < 0.02   # time steps limit accuracy
peak_height = -continuum(Om_star).imag


def depth(freq, temp=T, Om=Om_star):
    return (const.k * temp / Q
            * np.log(prefactor(temp) * Om / (2 * np.pi * freq)))


x_shallow, x_deep = depth(f_high), depth(f_low)
width = kT * np.log(f_high / f_low)
x_ref = 0.5 * (x_shallow + x_deep)

# Window by summing single-level losses over a finite gap
x_trap = np.linspace(0, gap, 1501)


def numerical_depth(freq, a):
    def peak_log_frequency(xF):
        f = 1 / (1 + np.exp((xF - x_trap) / kT))
        rate = nu0_direct * np.exp(a * (x_trap - x_ref) / kT - xF / kT)

        def negative_loss(lnf):
            z = 2 * np.pi * np.exp(lnf) * f / rate
            return -np.sum(f * (1 - f) * z / (1 + z * z))
        return minimize_scalar(negative_loss, method="bounded",
                               bounds=(0.0, np.log(1e10)),
                               options={"xatol": 1e-8}).x
    return brentq(lambda x: peak_log_frequency(x) - np.log(freq),
                  0.15, 0.55, xtol=1e-8)


def numerical_window(a):
    return numerical_depth(f_high, a), numerical_depth(f_low, a)


num_shallow, num_deep = numerical_window(0.0)
assert abs(num_deep - num_shallow - width) < 2e-5
assert abs(num_shallow - x_shallow) < 2e-5
decade_eV = 0.3
slope = kT * np.log(10) / decade_eV
width_slope = {}
for a in (slope, -slope):
    lo, hi = numerical_window(a)
    width_slope[a] = hi - lo
    assert abs(width_slope[a] - width / (1 - a)) < 1e-4

# Spread of trap energies that share the loss at one bias
y = np.linspace(-15, 15, 60001)
occ = 1 / (1 + np.exp(y))
weight = occ**2 * (1 - occ) / (1 + (Om_star * occ)**2)
above = y[weight > weight.max() / 2]
spread = (above[-1] - above[0]) * kT
centre = y[np.argmax(weight)] * kT

# Gaussian surface-potential fluctuations, standard deviation 2 kT
nodes, gw = np.polynomial.hermite_e.hermegauss(60)
gw = gw / gw.sum()
fluct = 2.0
Om_fluct = peak_of(lambda s: -np.sum(
    gw * continuum(s * np.exp(fluct * nodes)).imag))
shift_fluct = kT * np.log(Om_fluct / Om_star)

# Band bending, depletion capacitance and fields
x_bulk = kT * np.log(Nc / donors)
bend_shallow, bend_deep = x_shallow - x_bulk, x_deep - x_bulk
assert bend_shallow > 0 and x_deep < gap / 2


def surface_field(psi):                  # V/cm, with majority-carrier tail
    drive = psi + kT * (np.exp(-psi / kT) - 1)
    return np.sqrt(2 * Q * donors * drive / (eps_si * EPS0_CM))


C_dep = (Q * donors * (1 - np.exp(-bend_shallow / kT))
         / surface_field(bend_shallow))
oxide_field = surface_field(bend_deep) * eps_si / eps_ox / 1e6
tunnel_log10 = (-2 * np.sqrt(2 * oxide_mass * barrier / HARTREE)
                * oxide_nm * 1e-7 / BOHR_CM / np.log(10))

# Uncorrected series resistance at the 1 MHz edge
tau_high = Om_star / (2 * np.pi * f_high)


def apparent_loss(Om):
    w = Om / tau_high
    Y = 1j * w * (C_dep + Q * D_it * continuum(Om))
    return (1 / (series_ohm * area_cm2 + 1 / Y)).real / w


Om_series = peak_of(apparent_loss, 0.5, 5.0)
shift_series = kT * np.log(Om_series / Om_star)

# Finite signal amplitude, anisotropic mass, temperature, carriers
amp_mV = 20.0
Om_amp = peak_of(lambda s: -rate_equation(s, amp_mV / 1000 / kT).imag)
shift_amp = kT * np.log(Om_amp / Om_small)
speed_factor = quad(lambda c: np.sqrt(c*c/m_long + (1-c*c)/m_trans), 0, 1)[0]
dos_mass = valleys**(2/3) * (m_long * m_trans**2)**(1/3)
shift_mass = kT * np.log(speed_factor * np.sqrt(mass)
                         * (dos_mass / mass)**1.5)
warm_width = depth(f_low, T + 10) - depth(f_high, T + 10)
warm_deep = depth(f_low, T + 10)
minority = ((hole_mass / mass)**1.5 * np.exp(-(gap - x_deep) / kT)
            / np.exp(-x_deep / kT))
eta = x_shallow / kT
fermi = 2 / np.sqrt(np.pi) * quad(
    lambda s: 2 * s * s / (np.exp(-eta) + np.exp(s * s)), 0, 7,
    epsabs=1e-13, epsrel=1e-12)[0]
degeneracy = 1 - fermi
assert 0 < degeneracy < 1e-3 and minority < 1e-2

print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"frequency limits: {f_low:.0f} Hz and {f_high:.0f} Hz")
print(f"ln(f2/f1): {np.log(f_high/f_low):.4f}")
print(f"window width, formula: {width:.4f} eV")
print(f"window width, trap sum: {num_deep-num_shallow:.4f} eV")
print(f"width per frequency decade: {kT*np.log(10):.4f} eV")
print(f"peak Omega: {Om_star:.4f}; peak G_p/(omega D): {peak_height:.4f}")
print(f"peak Omega from rate equation: {Om_small:.3f}")
print(f"cross section: {sigma_cm2:.1e} cm2; mass: {mass:.2f} m_e")
print(f"mean speed: {speed:.3e} cm/s; Nc: {Nc:.3e} cm^-3")
print(f"capture prefactor nu0: {nu0:.3e} 1/s")
print(f"capture time at 1 MHz peak: {tau_high:.3e} s")
print(f"capture time at 1 kHz peak: {tau_high*f_high/f_low:.3e} s")
print(f"depth at 1 MHz: {x_shallow:.4f} eV below conduction band")
print(f"depth at 1 kHz: {x_deep:.4f} eV below conduction band")
print(f"shift of both edges if Omega=1 is used: {-kT*np.log(Om_star):.4f} eV")
print(f"shift of both edges for sigma x10: {kT*np.log(10):.4f} eV")
print(f"gap: {gap:.2f} eV; midgap depth: {gap/2:.2f} eV")
print(f"donors: {donors:.1e} cm^-3; bulk Fermi depth: {x_bulk:.4f} eV")
print(f"band bending at 1 MHz edge: {bend_shallow:.4f} eV")
print(f"band bending at 1 kHz edge: {bend_deep:.4f} eV")
print("NEGLECTED EFFECTS (positive shift = deeper)")
print(f"sigma slope: one decade per {decade_eV:.1f} eV; a = {slope:.4f}")
print(f"width, sigma rising with depth: {width_slope[slope]:.4f} eV")
print(f"width, sigma falling with depth: {width_slope[-slope]:.4f} eV")
print(f"trap-energy spread at one bias (FWHM): {spread:.4f} eV")
print(f"most lossy trap relative to E_F: {centre:+.4f} eV")
print(f"fluctuation std: {fluct*kT*1000:.1f} meV; peak Omega: {Om_fluct:.3f}")
print(f"edge shift from fluctuations: {shift_fluct:+.4f} eV")
print(f"D: {D_it:.1e} cm^-2 eV^-1; depletion C: {C_dep*1e6:.3f} uF/cm2")
print(f"series resistance: {series_ohm:.0f} ohm; area: {area_cm2:.1e} cm2")
print(f"apparent peak Omega with resistance: {Om_series:.3f}")
print(f"approximate 1 MHz edge shift from resistance: {shift_series:+.4f} eV")
print(f"edge shift, {amp_mV:.0f} mV surface amplitude: {shift_amp:+.4f} eV")
print(f"valley masses: {m_long:.2f}, {m_trans:.2f} m_e; valleys: {valleys}")
print(f"edge shift from anisotropic mass: {shift_mass:+.4f} eV")
print(f"width change for +10 K: {warm_width-width:+.4f} eV")
print(f"1 kHz edge shift for +10 K: {warm_deep-x_deep:+.4f} eV")
print(f"hole mass: {hole_mass:.1f} m_e; p/n at 1 kHz edge: {minority:.1e}")
print(f"relative degeneracy error at 1 MHz edge: {degeneracy:.1e}")
print(f"relative permittivities Si, oxide: {eps_si:.1f}, {eps_ox:.1f}")
print(f"oxide field at 1 kHz edge: {oxide_field:.3f} MV/cm")
print(f"oxide: {oxide_nm:.0f} nm, {barrier:.1f} eV, {oxide_mass:.1f} m_e")
print(f"log10 of tunnelling factor: {tunnel_log10:.1f}")
print("tests ok")
```

It prints:

```
temperature: 300 K; kT: 0.02585 eV
frequency limits: 1000 Hz and 1000000 Hz
ln(f2/f1): 6.9078
window width, formula: 0.1786 eV
window width, trap sum: 0.1786 eV
width per frequency decade: 0.0595 eV
peak Omega: 1.9803; peak G_p/(omega D): 0.4024
peak Omega from rate equation: 1.980
cross section: 1.0e-16 cm2; mass: 1.08 m_e
mean speed: 1.035e+07 cm/s; Nc: 2.816e+19 cm^-3
capture prefactor nu0: 2.916e+10 1/s
capture time at 1 MHz peak: 3.152e-07 s
capture time at 1 kHz peak: 3.152e-04 s
depth at 1 MHz: 0.2359 eV below conduction band
depth at 1 kHz: 0.4145 eV below conduction band
shift of both edges if Omega=1 is used: -0.0177 eV
shift of both edges for sigma x10: 0.0595 eV
gap: 1.12 eV; midgap depth: 0.56 eV
donors: 1.0e+17 cm^-3; bulk Fermi depth: 0.1458 eV
band bending at 1 MHz edge: 0.0901 eV
band bending at 1 kHz edge: 0.2687 eV
NEGLECTED EFFECTS (positive shift = deeper)
sigma slope: one decade per 0.3 eV; a = 0.1984
width, sigma rising with depth: 0.2228 eV
width, sigma falling with depth: 0.1490 eV
trap-energy spread at one bias (FWHM): 0.0739 eV
most lossy trap relative to E_F: -0.0002 eV
fluctuation std: 51.7 meV; peak Omega: 2.425
edge shift from fluctuations: +0.0052 eV
D: 1.0e+11 cm^-2 eV^-1; depletion C: 0.346 uF/cm2
series resistance: 5 ohm; area: 1.0e-04 cm2
apparent peak Omega with resistance: 2.224
approximate 1 MHz edge shift from resistance: +0.0030 eV
edge shift, 20 mV surface amplitude: +0.0019 eV
valley masses: 0.92, 0.19 m_e; valleys: 6
edge shift from anisotropic mass: +0.0174 eV
width change for +10 K: +0.0060 eV
1 kHz edge shift for +10 K: +0.0156 eV
hole mass: 0.8 m_e; p/n at 1 kHz edge: 8.2e-06
relative degeneracy error at 1 MHz edge: 3.8e-05
relative permittivities Si, oxide: 11.7, 3.9
oxide field at 1 kHz edge: 0.260 MV/cm
oxide: 10 nm, 3.1 eV, 0.4 m_e
log10 of tunnelling factor: -49.6
tests ok
```
